# The centroid potential of mean force and the Feynman–Hibbs limit

## From the trace to a ring of beads

**Student:** Position and momentum do not commute, so the Boltzmann operator does not split into a kinetic and a potential factor. How can a quantum partition function be a classical integral?

**Lecturer:** The integral will contain a new potential, which we construct from the following premises. A particle of mass $m$ moves in one dimension with $\hat H=\hat p^2/2m+V(\hat q)$, in the canonical ensemble at $\beta=1/k_BT$. The potential is smooth, independent of temperature and bounded below, and it grows at least quadratically at large $|q|$. It and each of its derivatives are bounded by polynomials. When we pass to several particles, we take them to be distinguishable. We want $Z=\mathrm{Tr}\,e^{-\beta\hat H}$ and the free energy $A=-k_BT\ln Z$.

Under these premises the Trotter product formula holds:

$$Z=\lim_{P\to\infty}\mathrm{Tr}\left(e^{-\beta\hat p^2/2mP}\,e^{-\beta V(\hat q)/P}\right)^P .$$

Insert a complete set of position states between the $P$ factors. The potential factor is diagonal in them, and a Gaussian integral over momentum gives the kinetic factor,

$$\langle q'|e^{-\beta\hat p^2/2mP}|q\rangle=\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{1/2}\exp\left[-\frac{mP(q'-q)^2}{2\beta\hbar^2}\right].$$

The trace closes the chain, $q_{P+1}=q_1$, so

$$Z=\lim_{P\to\infty}\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{P/2}\int d^Pq\,\exp\left[-\frac{mP}{2\beta\hbar^2}\sum_{j=1}^P(q_{j+1}-q_j)^2-\frac{\beta}{P}\sum_{j=1}^PV(q_j)\right]. \tag{1}$$

We call the $q_j$ the beads of a ring, and the first sum its spring term.

## Integrating out the internal modes

**Student:** Now there are $P$ integrals where you promised one. Which coordinate survives?

**Lecturer:** The centroid, $q_c=P^{-1}\sum_jq_j$. Write $q_j=q_c+\xi_j$ and let a bar denote an average over beads. Then $\overline{\xi}=0$, and the potential term in (1) is $\beta\overline V$, with $\overline V=P^{-1}\sum_jV(q_c+\xi_j)$.

The spring term is a quadratic form that a cyclic shift of the beads leaves unchanged. Its eigenvectors are therefore the Fourier vectors $e^{2\pi ijk/P}$, with $k=0,\dots,P-1$, and its eigenvalues are $2-2\cos(2\pi k/P)=4\sin^2(\pi k/P)$. Combining $k$ and $P-k$ into sines and cosines gives real orthonormal coordinates $Q_k$, with $Q_0=\sqrt P\,q_c$ and

$$\sum_j(q_{j+1}-q_j)^2=\sum_{k=1}^{P-1}4\sin^2\!\left(\frac{\pi k}{P}\right)Q_k^2,\qquad \overline{\xi^2}=\frac1P\sum_{k=1}^{P-1}Q_k^2. \tag{2}$$

The centroid is absent from the springs. The other $P-1$ coordinates, the internal modes, fix the shape of the ring.

**Student:** But those modes also sit inside $V$. You cannot integrate them out for a potential you have not specified.

**Lecturer:** I can turn the integral into an average. Let $\langle\cdots\rangle_0$ be the average over the internal modes with the normalised Gaussian weight of the springs, which we call the free ring. The internal integral is then $\langle e^{-\beta\overline V}\rangle_0$ times the normalisation of that weight, to which mode $k$ contributes

$$\left(\frac{2\pi\beta\hbar^2}{mP}\right)^{1/2}\frac{1}{2\sin(\pi k/P)}.$$

For the product of the sines, let $z\to1$ in $(z^P-1)/(z-1)=\prod_{k=1}^{P-1}(z-e^{2\pi ik/P})$ and take the modulus. This gives $\prod_{k=1}^{P-1}2\sin(\pi k/P)=P$. With $dQ_0=\sqrt P\,dq_c$, the prefactors combine to

$$\left(\frac{mP}{2\pi\beta\hbar^2}\right)^{P/2}\left(\frac{2\pi\beta\hbar^2}{mP}\right)^{(P-1)/2}\frac{\sqrt P}{P}=\left(\frac{m}{2\pi\beta\hbar^2}\right)^{1/2},$$

which is independent of $P$. Define the centroid potential $F$ by

$$e^{-\beta F(q_c)}=\lim_{P\to\infty}\left\langle e^{-\beta\overline V}\right\rangle_0. \tag{3}$$

Writing the prefactor as a Gaussian integral over an auxiliary momentum $p_c$, we obtain

$$Z=\left(\frac{m}{2\pi\beta\hbar^2}\right)^{1/2}\int dq_c\,e^{-\beta F(q_c)}=\int\frac{dq_c\,dp_c}{2\pi\hbar}\,e^{-\beta[p_c^2/2m+F(q_c)]}. \tag{4}$$

This is the classical partition function of a particle in the potential $F$, which depends on temperature and mass.

**Student:** So far that is a definition. What makes $F$ a potential of mean force?

**Lecturer:** Differentiate (3). The free-ring weight does not depend on $q_c$, so the derivative acts on $\overline V$ alone:

$$-F'(q_c)=\lim_{P\to\infty}\frac{\left\langle-\overline{V'}\,e^{-\beta\overline V}\right\rangle_0}{\left\langle e^{-\beta\overline V}\right\rangle_0}. \tag{5}$$

The right side is the force averaged over the beads and then over all shapes of the ring, with the full weight of (1) and the centroid held fixed.

## The size of the free ring

**Student:** The number of modes grows without limit. Why does the ring not spread without limit too?

**Lecturer:** Because the variances of the modes form a convergent series. From (1) and (2), the free-ring modes are independent Gaussians of zero mean with

$$\sigma_k^2\equiv\frac{\langle Q_k^2\rangle_0}{P}=\frac{\beta\hbar^2}{4mP^2\sin^2(\pi k/P)}.$$

For a fixed positive integer $n$, the two modes $k=n$ and $k=P-n$ both have the limit

$$\sigma_n^2\to\frac{\beta\hbar^2}{4\pi^2mn^2}. \tag{6}$$

Since $\sin x\ge2x/\pi$ for $0\le x\le\pi/2$, we have $\sigma_n^2\le\beta\hbar^2/(16mn^2)$ for $n\le P/2$. This bound is summable, so dominated convergence lets us take $P\to\infty$ term by term in the sums over modes.

Each $\xi_j$ is a linear combination of the modes and hence Gaussian with zero mean. By cyclic symmetry all beads have the same variance, which must equal $\langle\overline{\xi^2}\rangle_0=\sum_k\sigma_k^2$. With $\sum_nn^{-2}=\pi^2/6$, its limit is

$$a^2=2\sum_{n=1}^\infty\frac{\beta\hbar^2}{4\pi^2mn^2}=\frac{\beta\hbar^2}{12m}. \tag{7}$$

From here on, free-ring averages are understood in the limit $P\to\infty$.

## Gaussian smearing and the Feynman–Hibbs potential

**Student:** Knowing the spread of one bead does not give me (3), because the exponential couples all the beads.

**Lecturer:** It gives the first term. The logarithm of (3) generates the cumulants of $\overline V$:

$$F=\langle\overline V\rangle_0-\frac\beta2\,\mathrm{Var}_0(\overline V)+\cdots. \tag{8}$$

The first cumulant is linear in $V$, so it is an average of identical one-bead terms. We call it $F_G$:

$$F_G(q_c)=\int\frac{d\xi}{\sqrt{2\pi a^2}}\,e^{-\xi^2/2a^2}\,V(q_c+\xi). \tag{9}$$

To first order in the potential, $F$ is thus $V$ smeared by a Gaussian of variance $\beta\hbar^2/12m$. Jensen's inequality for the convex exponential gives $\langle e^{-\beta\overline V}\rangle_0\ge e^{-\beta\langle\overline V\rangle_0}$, so $F\le F_G$ at every $q_c$. Using $F_G$ in (4) therefore gives an upper bound on $A$.

Now expand $V(q_c+\xi)$ in (9). The odd moments vanish, $\langle\xi^2\rangle_0=a^2$ and $\langle\xi^4\rangle_0=3a^4$, so

$$F_G=V+\frac{a^2}{2}V''+\frac{a^4}{8}V''''+O(a^6),$$

with $V$ and its derivatives taken at $q_c$.

**Student:** You have switched from an expansion in $V$ to an expansion in $a$. A bead feels an energy change $V'\xi$, of order $a$, so the variance in (8) should be of order $a^2$. That would compete with the term you kept.

**Lecturer:** For one bead it would, but (8) contains the average over beads:

$$\overline V-V(q_c)=V'\,\overline\xi+\tfrac12V''\,\overline{\xi^2}+\tfrac16V'''\,\overline{\xi^3}+\cdots.$$

The first term vanishes for every shape of the ring, because $\overline\xi=0$ by the definition of the centroid. By (6) and (7), each mode has the variance $3a^2/(\pi^2n^2)$, so the displacements scale with $a$. The fluctuating part of $\overline V$ is then of order $a^2$, and its cumulant of order $r$ is of order $a^{2r}$. Odd powers of $a$ drop out because the free-ring weight is even under reversal of all the $\xi_j$. The lower bound on $V$ and the polynomial bounds on its derivatives keep the averages of the Taylor remainders finite.

**Student:** Then give me the first term that the smearing misses.

**Lecturer:** It comes from the variance of $\overline{\xi^2}$. The square of a centred Gaussian variable of variance $\sigma^2$ has variance $2\sigma^4$, and the modes are independent. With two modes for each $n$ and $\sum_nn^{-4}=\pi^4/90$,

$$\mathrm{Var}_0\!\left(\overline{\xi^2}\right)=4\sum_{n=1}^\infty\left(\frac{3a^2}{\pi^2n^2}\right)^2=\frac25a^4.$$

Hence $\mathrm{Var}_0(\overline V)=\tfrac14(V'')^2\cdot\tfrac25a^4+O(a^6)$, and (8) becomes

$$F=V+\frac{a^2}{2}V''+a^4\left[\frac{V''''}{8}-\frac{\beta(V'')^2}{20}\right]+O(a^6). \tag{10}$$

This is an asymptotic expansion for small $a$ at fixed $\beta$ and $q_c$, that is, an expansion in $\hbar^2/m$. Its first two terms are the Feynman–Hibbs potential,

$$F_{FH}=V+\frac{\beta\hbar^2}{24m}V'', \tag{11}$$

and the $a^4$ term of (10) is the leading error of (11). As $a\to0$, $F$ tends to $V$.

**Student:** A liquid has many particles in three dimensions. Do mixed derivatives not appear?

**Lecturer:** The kinetic energy is a sum over Cartesian coordinates, so each coordinate has its own free ring, independent of the others, with variance $\beta\hbar^2/12m_i$ for particle $i$. A mixed second derivative multiplies the average of a product of two independent displacements, which is zero. The linear terms vanish coordinate by coordinate, as before. Therefore

$$F=V+\sum_i\frac{\beta\hbar^2}{24m_i}\nabla_i^2V+O(\hbar^4). \tag{12}$$

A smooth pair term $v(r)$ between two particles of mass $m$ receives one Laplacian from each partner. Each equals $v''+2v'/r$, so the pair term becomes $v+(\beta\hbar^2/12m)(v''+2v'/r)$.

## The harmonic well

**Student:** I want a case in which (3) can be evaluated without expanding, so that the coefficients can be checked.

**Lecturer:** Take $V=\tfrac12m\omega^2q^2$ and define $u=\beta\hbar\omega$. The cross term between $q_c$ and $\xi_j$ vanishes in the bead average, so

$$\overline V=\tfrac12m\omega^2q_c^2+\frac{m\omega^2}{2P}\sum_{k=1}^{P-1}Q_k^2.$$

The average in (3) factorises, and mode $k$ contributes $(1+\beta m\omega^2\sigma_k^2)^{-1/2}$. By (6), $\beta m\omega^2\sigma_n^2\to u^2/(4\pi^2n^2)$, with two modes for each $n$. Euler's product for the hyperbolic sine gives

$$\prod_{n=1}^\infty\left(1+\frac{u^2}{4\pi^2n^2}\right)^{-1}=\frac{u/2}{\sinh(u/2)},$$

and so

$$F(q_c)=\tfrac12m\omega^2q_c^2+\frac1\beta\ln\frac{\sinh(u/2)}{u/2}. \tag{13}$$

In (4), the first term gives a factor $1/u$, so $Z=1/[2\sinh(u/2)]$. This equals the sum over oscillator levels, $\sum_{n\ge0}e^{-u(n+1/2)}$. For small $u$ the logarithm in (13) is

$$\frac12\left(\frac{u^2}{12}\right)-\frac1{20}\left(\frac{u^2}{12}\right)^2+O(u^6).$$

Since $\beta a^2V''=u^2/12$ and $V''''=0$, this reproduces both corrections in (10).

The second term of (13) does not depend on $q_c$. The centroid force in a harmonic well is therefore the classical force, $-F'=-m\omega^2q_c$, at every temperature.

**Student:** Then $\langle q_c^2\rangle=1/(\beta m\omega^2)$, which vanishes as $T\to0$. You have lost the zero-point motion.

**Lecturer:** It is in the internal modes. Inserting $\hat q^2$ into the trace inserts the square of one bead coordinate into (1), so $\langle\hat q^2\rangle=\langle q_c^2\rangle+\langle\overline{\xi^2}\rangle$, with the averages now taken in the well. There each $\sigma_k^2$ is reduced to $\sigma_k^2/(1+\beta m\omega^2\sigma_k^2)$. The partial-fraction series of the hyperbolic cotangent then gives

$$\langle\hat q^2\rangle=\frac{1}{\beta m\omega^2}\left[1+2\sum_{n=1}^\infty\frac{u^2}{u^2+4\pi^2n^2}\right]=\frac{\hbar}{2m\omega}\coth\frac u2. \tag{14}$$

As $T\to0$ this tends to the ground-state value $\hbar/2m\omega$.

## Centroid dynamics and the Kubo function

**Student:** Equation (4) contains no time, and $p_c$ was an integration variable that you introduced. What entitles you to move the centroid by Newton's law?

**Lecturer:** That is an additional postulate. Centroid molecular dynamics (CMD) is defined by

$$\dot q_c=p_c/m,\qquad\dot p_c=-F'(q_c),$$

with initial values drawn from the weight in (4). Its correlation function is $C(t)=\langle q_c(0)q_c(t)\rangle$. For the harmonic well we can calculate it and compare it with a quantum correlation function.

By (13) the trajectory is $q_c(t)=q_c(0)\cos\omega t+[p_c(0)/m\omega]\sin\omega t$. The initial position and momentum are independent with zero means, so the sine term averages to zero and

$$C(t)=\frac{\cos\omega t}{\beta m\omega^2}. \tag{15}$$

**Student:** That cannot be $\langle\hat q\,\hat q(t)\rangle$. At $t=0$ it disagrees with (14).

**Lecturer:** The quantity to compare it with is the Kubo-transformed function. With $\hat q(t)=e^{i\hat Ht/\hbar}\hat q\,e^{-i\hat Ht/\hbar}$ and $\langle\cdots\rangle=Z^{-1}\mathrm{Tr}(e^{-\beta\hat H}\cdots)$, our convention is

$$K(t)=\frac1\beta\int_0^\beta d\lambda\,\left\langle e^{\lambda\hat H}\hat q\,e^{-\lambda\hat H}\,\hat q(t)\right\rangle. \tag{16}$$

Write $\hat q=\sqrt{\hbar/2m\omega}\,(b+b^\dagger)$, with $[b,b^\dagger]=1$. From $[\hat H,b]=-\hbar\omega b$ follow $b(t)=b\,e^{-i\omega t}$ and $e^{\lambda\hat H}b\,e^{-\lambda\hat H}=b\,e^{-\lambda\hbar\omega}$, with the opposite signs in the exponents for $b^\dagger$. The thermal averages are $\langle b^\dagger b\rangle=\nu=1/(e^u-1)$, $\langle bb^\dagger\rangle=\nu+1$ and $\langle bb\rangle=\langle b^\dagger b^\dagger\rangle=0$. The integrand of (16) is therefore

$$\frac{\hbar}{2m\omega}\left[(\nu+1)e^{-\lambda\hbar\omega}e^{i\omega t}+\nu\,e^{\lambda\hbar\omega}e^{-i\omega t}\right].$$

Averaging over $\lambda$ turns the two coefficients into $(\nu+1)(1-e^{-u})/u$ and $\nu(e^u-1)/u$. Both equal $1/u$, so

$$K(t)=\frac{\hbar}{2m\omega u}\,2\cos\omega t=\frac{\cos\omega t}{\beta m\omega^2}=C(t). \tag{17}$$

For a harmonic well, CMD thus gives the exact Kubo position autocorrelation function at every time and temperature. The premises of this equality are the quadratic potential, used in (13) and in the operator evolution, and the choice of position as the observable.

## A cage model of liquid methane

**Student:** The series (10) is asymptotic, so it does not tell me the error at a finite temperature. Can you test it on an anharmonic system, against a calculation that uses no rings?

**Lecturer:** Take a model of liquid methane at $T$ = 110 K. Each molecule is a single particle of mass 16 amu, without rotation or internal vibration. Its neighbours are replaced by a fixed cage, whose potential is a sum of three identical terms, one for each Cartesian direction:

$$V(x)=\tfrac12\kappa x^2+gx^4.$$

We assume $\kappa$ = 0.15 eV/Å² and $g$ = 0.3 eV/Å⁴, so the results belong to this model. With $\omega=\sqrt{\kappa/m}$ we get $u$ = 0.660. Equation (7) gives a smearing width $a$ = 0.0479 Å, to be compared with the thermal length $(\beta\kappa)^{-1/2}$ = 0.251 Å.

Introduce $y=x\sqrt{\beta\kappa}$ and the pure numbers $\gamma=g/(\beta\kappa^2)$ = 0.126 and $s=\beta\kappa a^2=u^2/12$ = 0.0363. Let $F_4$ denote (10) through order $a^4$. Equations (9) to (11) become

$$\begin{aligned}\beta V&=\tfrac12y^2+\gamma y^4,\\ \beta F_{FH}&=\beta V+s\left(\tfrac12+6\gamma y^2\right),\\ \beta F_G&=\beta F_{FH}+3\gamma s^2,\\ \beta F_4&=\beta F_G-\tfrac1{20}s^2\left(1+12\gamma y^2\right)^2.\end{aligned}$$

The coefficient of $y^4$ is positive in all four, so each can be integrated in (4), which for one direction reads $Z=(u\sqrt{2\pi})^{-1}\int dy\,e^{-\beta F}$. Using $V$ in place of $F$ gives the classical value $Z_{cl}$. The three directions are independent, so the quantum shift of the free energy per molecule is $\Delta A=-3k_BT\ln(Z/Z_{cl})$.

For the calculation without rings, we diagonalise

$$\beta\hat H=u\left(b^\dagger b+\tfrac12\right)+\tfrac14\gamma u^2\left(b+b^\dagger\right)^4$$

in the lowest 40 oscillator states and sum the Boltzmann factors of its eigenvalues. Cutting the basis to 30 states changes $\Delta A$ by less than one part in $10^5$.

| Source of $Z$ | $\Delta A$ (meV) | Deviation from diagonalisation (%) |
|---|---|---|
| Feynman–Hibbs potential $F_{FH}$ | 0.9640 | −0.56 |
| Gaussian smearing $F_G$ | 0.9782 | 0.91 |
| Series through $a^4$, $F_4$ | 0.9697 | 0.023 |
| Diagonalisation | 0.9695 | 0 |

**Student:** The Feynman–Hibbs value lies below the diagonalised one. Does that not violate your upper bound?

**Lecturer:** The bound was proved for $F_G$, and that value does lie above. Truncating $F_G$ to $F_{FH}$ removes the positive constant $3ga^4$ in each direction, or 0.0142 meV per molecule, which here exceeds the margin of the bound. The Feynman–Hibbs potential still gives the model's quantum shift to within one per cent, and the $a^4$ term reduces the error to less than one part in a thousand.

**Student:** And is the centroid force in this cage still the classical one?

**Lecturer:** It is not, because $V''$ now depends on position. Differentiating $F_{FH}$ gives the force $-(\kappa+12ga^2)x-4gx^3$, so to order $a^2$ the spring constant felt by the centroid is raised by 5.5 %. Setting $g=0$ removes this change and restores the premises of (17). For that harmonic cage CMD gives $K(t)$ as a cosine of angular frequency 9.51 × 10¹² s⁻¹ and amplitude $1/(\beta\kappa)$ = 0.0632 Å², and the internal modes raise the mean square displacement (14) to 0.0655 Å² per direction.